# Thermal Ripple Spectrum of a Stressed Surface near the Grinfeld Threshold: verification in Python

```python
"""
Thermal ripples on a stressed solid surface.
Result under test: for k > kc,
    <|h_k|^2> = kB T / [A gamma k (k - kc)],
    kc = 2 (1 - nu^2) sigma^2 / (E gamma),
which replaces kB T / (A gamma k^2) of the unstressed surface.
h_k: Fourier coefficient of the height before elastic displacement,
    h(r) = sum_k h_k exp(i k.r)
A: patch area; gamma: surface energy; sigma: equibiaxial film stress
E, nu: Young modulus and Poisson ratio; T: temperature
Elastic energy comes from finite elements, thermal averages from Metropolis
sampling, and the approach to equilibrium from a Langevin simulation.
SI units are used internally.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

nm = 1e-9
GPa = 1e9

# Rough values based on a Si0.75Ge0.25 film on Si(001), for illustration.
# The law needs a thermally rough surface; an exact (001) face with a
# stiffness of 1.5 J/m2 would be a facet at 1000 K.
young = 130 * GPa
poisson = 0.28
gamma = 1.5
misfit = 0.01
temperature = 1000.0
film_thickness = 8 * nm
patch_side = 150 * nm

thermal = constants.k * temperature
sigma = -young / (1 - poisson) * misfit      # compressive film
kc = 2 * (1 - poisson**2) * sigma**2 / (young * gamma)
lambda_c = 2 * np.pi / kc


def isotropic_stiffness(e_mod, nu):
    """Plane-strain stiffness for (eps_xx, eps_zz, 2 eps_xz)."""
    f = e_mod / ((1 + nu) * (1 - 2 * nu))
    return f * np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                         [0, 0, (1 - 2 * nu) / 2]])


def corrugated_film(c_film, c_sub, stress, thickness, wavelength,
                    ka=0.02, nx=20, n_sub=18, n_film=3):
    """Biquadratic finite elements, one period, surface a cos(kx).
    Only the film carries prestress. Lengths are in wavelengths.
    Returns G, where elastic energy per area = -G k a^2, and the
    sine amplitude of the surface displacement u_x divided by a."""
    amp = ka / (2 * np.pi)
    film = thickness / wavelength
    depth = 2.0
    s = np.linspace(1, 0, n_sub + 1)
    edges = np.concatenate([-film - (depth - film) * s**2,
                            np.linspace(-film, 0, n_film + 1)[1:]])
    rows = np.empty(2 * len(edges) - 1)
    rows[0::2] = edges
    rows[1::2] = (edges[1:] + edges[:-1]) / 2
    ncol = 2 * nx
    nz = n_sub + n_film
    ex, ez = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
    ex, ez = ex.ravel(), ez.ravel()
    li, lj = np.repeat(np.arange(3), 3), np.tile(np.arange(3), 3)
    col = 2 * ex[:, None] + li
    row = 2 * ez[:, None] + lj
    conn = row * ncol + col % ncol
    xn = col / ncol
    zref = rows[row]
    lift = np.clip((zref + film) / film, 0, None)
    zn = zref + amp * np.cos(2 * np.pi * xn) * lift
    in_film = ez >= n_sub
    stiff = np.where(in_film[:, None, None], c_film, c_sub)
    prestress = np.where(in_film, stress, 0.0)

    def shape(t):
        return (np.array([t * (t - 1) / 2, 1 - t * t, t * (t + 1) / 2]),
                np.array([t - 0.5, -2 * t, t + 0.5]))

    ne = len(ex)
    k_el = np.zeros((ne, 18, 18))
    f_el = np.zeros((ne, 18))
    g = np.sqrt(0.6)
    rule = [(-g, 5 / 9), (0.0, 8 / 9), (g, 5 / 9)]
    for p, wp in rule:
        for q, wq in rule:
            n_p, d_p = shape(p)
            n_q, d_q = shape(q)
            ds = np.outer(d_p, n_q).ravel()
            dt = np.outer(n_p, d_q).ravel()
            xs, xt, zs, zt = xn @ ds, xn @ dt, zn @ ds, zn @ dt
            det = xs * zt - xt * zs
            dx = (np.outer(zt, ds) - np.outer(zs, dt)) / det[:, None]
            dz = (np.outer(xs, dt) - np.outer(xt, ds)) / det[:, None]
            b = np.zeros((ne, 3, 18))
            b[:, 0, 0::2] = dx
            b[:, 1, 1::2] = dz
            b[:, 2, 0::2] = dz
            b[:, 2, 1::2] = dx
            w = wp * wq * det
            k_el += w[:, None, None] * (b.transpose(0, 2, 1) @ stiff @ b)
            f_el += (w * prestress)[:, None] * b[:, 0, :]
    dof = np.empty((ne, 18), dtype=int)
    dof[:, 0::2] = 2 * conn
    dof[:, 1::2] = 2 * conn + 1
    ndof = 2 * ncol * len(rows)
    ii = np.repeat(dof, 18, axis=1).ravel()
    jj = np.tile(dof, (1, 18)).ravel()
    k_all = coo_matrix((k_el.ravel(), (ii, jj)), shape=(ndof, ndof)).tocsr()
    load = np.bincount(dof.ravel(), weights=f_el.ravel(), minlength=ndof)
    fixed = 2 * ncol                          # bottom row is clamped
    u = np.zeros(ndof)
    u[fixed:] = spsolve(k_all[fixed:, fixed:].tocsc(), -load[fixed:])
    energy = 0.5 * load @ u
    surface_ux = u[-2 * ncol::2]
    x_top = np.arange(ncol) / ncol
    sine = 2 * np.mean(surface_ux * np.sin(2 * np.pi * x_top))
    return -energy / (2 * np.pi * amp**2), sine / amp


# Elastic energy and displacement against the half-space solution
c_iso = isotropic_stiffness(young, poisson)
gain_formula = (1 - poisson**2) * sigma**2 / (2 * young)
ux_formula = -2 * (1 - poisson**2) * sigma / young
gain_fem, ux_fem = corrugated_film(c_iso, c_iso, sigma,
                                   film_thickness, patch_side)
gain_thick, _ = corrugated_film(c_iso, c_iso, sigma, 30 * nm, patch_side)
assert abs(gain_fem / gain_formula - 1) < 0.005
assert abs(gain_thick / gain_formula - 1) < 0.005
assert abs(ux_fem / ux_formula - 1) < 0.01


def sample_spectrum(gain, rng, replicas=1500, burn=30, sweeps=60):
    """Metropolis sampling of the six longest-wavelength ripple pairs on a
    square patch, with the nonlinear surface area of these ripples alone
    and elastic energy -gain*k*c^2 per area for each real coefficient c.
    Returns mean |h_k|^2 for |k| = 1, sqrt(2), 2 times 2 pi / L."""
    area = patch_side**2
    vectors = [(1, 0), (0, 1), (1, 1), (1, -1), (2, 0), (0, 2)]
    grid = np.arange(8) * patch_side / 8
    x, y = [v.ravel() for v in np.meshgrid(grid, grid)]
    slope_x, slope_y, k_abs, shell = [], [], [], []
    for mx, my in vectors:
        kx, ky = 2 * np.pi * mx / patch_side, 2 * np.pi * my / patch_side
        phase = kx * x + ky * y
        for wave in (-np.sin(phase), np.cos(phase)):
            slope_x.append(kx * wave)
            slope_y.append(ky * wave)
            k_abs.append(np.hypot(kx, ky))
            shell.append(mx * mx + my * my)
    shell = np.array(shell)
    nc = len(k_abs)
    coef = np.zeros((replicas, nc))
    gx = np.zeros((replicas, x.size))
    gy = np.zeros_like(gx)
    excess = np.zeros(replicas)
    total = np.zeros(nc)
    for sweep in range(burn + sweeps):
        for j in range(nc):
            step = 3 * np.sqrt(2 * thermal / (area * gamma)) / k_abs[j]
            d = step * rng.standard_normal(replicas)
            new_x = gx + d[:, None] * slope_x[j]
            new_y = gy + d[:, None] * slope_y[j]
            g2 = new_x**2 + new_y**2
            new_excess = np.mean(g2 / (1 + np.sqrt(1 + g2)), axis=1)
            change = area * (gamma * (new_excess - excess)
                             - gain * k_abs[j] * d * (2 * coef[:, j] + d))
            ok = np.log(1 - rng.random(replicas)) < -change / thermal
            gx[ok], gy[ok] = new_x[ok], new_y[ok]
            excess[ok] = new_excess[ok]
            coef[ok, j] += d[ok]
        if sweep >= burn:
            total += np.mean(coef**2, axis=0)
    mean_square = total / sweeps
    return np.array([np.mean(mean_square[shell == m]) / 2
                     for m in (1, 2, 4)])


def spectrum_times_area(k, k_neutral):
    return thermal / (gamma * k * (k - k_neutral))


rng = np.random.default_rng(12345)
k_shell = 2 * np.pi / patch_side * np.sqrt([1, 2, 4])
mc_stressed = sample_spectrum(gain_fem, rng)
mc_free = sample_spectrum(0.0, rng)
th_stressed = spectrum_times_area(k_shell, kc) / patch_side**2
th_free = spectrum_times_area(k_shell, 0.0) / patch_side**2
assert k_shell[0] > kc
assert np.all(np.abs(mc_stressed / th_stressed - 1) < 0.04)
assert np.all(np.abs(mc_free / th_free - 1) < 0.04)


# Surface diffusion: x = k/kc, time in 1/(M gamma kc^4),
# mean square height in kB T/(A gamma kc^2)
def rate(x):
    return x**3 * (x - 1)


fastest = minimize_scalar(rate, bounds=(0.1, 1.0), method="bounded",
                          options={"xatol": 1e-9})
assert abs(fastest.x - 0.75) < 1e-5
growth_max = -fastest.fun
x_modes = np.array([0.75, 1.0, 1.05, 1.3])
t_end = 1 / growth_max
n_steps = 600
dt = t_end / n_steps
height = np.zeros((4, 20000))
for _ in range(n_steps):
    noise = rng.standard_normal(height.shape)
    height += (-rate(x_modes)[:, None] * height * dt
               + np.sqrt(2 * dt) * x_modes[:, None] * noise)
langevin = np.mean(height**2, axis=1)
time_law = np.array([2 * x**2 * t_end if x == 1 else
                     (1 - np.exp(-2 * rate(x) * t_end)) / (x * (x - 1))
                     for x in x_modes])
assert np.all(np.abs(langevin / time_law - 1) < 0.05)
x_window = brentq(lambda x: rate(x) - growth_max, 1.0, 2.0)
x_patch = k_shell[0] / kc
relax_ratio = rate(x_patch) / growth_max

# Roughness of a wide surface from a continuous band of wavelengths, 2 nm
# to 150 nm; a periodic patch has a discrete sum instead
k_lo, k_hi = k_shell[0], 2 * np.pi / (2 * nm)


def band_variance(k_neutral):
    def integrand(log_k):
        k = np.exp(log_k)
        return k * k * spectrum_times_area(k, k_neutral) / (2 * np.pi)
    return quad(integrand, np.log(k_lo), np.log(k_hi), epsabs=0,
                epsrel=1e-9)[0]


band_stressed = band_variance(kc)
band_free = band_variance(0.0)
log_law = thermal / (2 * np.pi * gamma) * np.log((k_hi - kc) / (k_lo - kc))
assert abs(band_stressed / log_law - 1) < 1e-6

# Neglected effects, rough inputs
c11, c12, c44 = 160 * GPa, 60 * GPa, 77 * GPa
cubic_stress = -(c11 + c12 - 2 * c12**2 / c11) * misfit
lambda_cubic = []
for c_along in (c11, (c11 + c12) / 2 + c44):
    c_mat = np.array([[c_along, c12, 0], [c12, c11, 0], [0, 0, c44]])
    g_cubic, _ = corrugated_film(c_mat, c_mat, cubic_stress,
                                 film_thickness, patch_side)
    lambda_cubic.append(2 * np.pi * gamma / (4 * g_cubic))
gain_contrast, _ = corrugated_film(c_iso, 1.05 * c_iso, sigma,
                                   film_thickness, patch_side)
expansion_difference = 0.8e-6
extra_misfit = expansion_difference * (temperature - 300)
kc_thermal = (1 + extra_misfit / misfit)**2 - 1
surface_stress = 1.0
traction_ratio = surface_stress * k_lo / abs(sigma)
stiffness_alt = 2.0
lambda_alt = lambda_c * stiffness_alt / gamma
wet_energy, wet_range = 0.3, 0.3 * nm
wetting = (wet_energy / wet_range**2 * np.exp(-film_thickness / wet_range)
           / (gamma * k_lo * (k_lo - kc)))
lattice = 0.549 * nm
burgers = lattice / np.sqrt(2)
shear = young / (2 * (1 + poisson))


def dislocation_balance(h):
    """Misfit force on a 60-degree threading arm minus line tension."""
    pull = abs(sigma) * burgers * 0.5 * h
    line = (shear * burgers**2 * (1 - poisson / 4)
            / (4 * np.pi * (1 - poisson)) * (np.log(h / burgers) + 1))
    return pull - line


h_critical = brentq(dislocation_balance, 2 * burgers, 1000 * nm)
slope_limit = 0.1
closeness = 2 * thermal / (lambda_c**2 * gamma * slope_limit**2)

print(f"Young modulus {young/GPa:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"surface energy {gamma:.2f} J/m2, misfit {100*misfit:.1f} %")
print(f"temperature {temperature:.0f} K, kB T {thermal/constants.e:.5f} eV")
print(f"film thickness {film_thickness/nm:.0f} nm, "
      f"patch side {patch_side/nm:.0f} nm")
print(f"film stress {sigma/GPa:.3f} GPa")
print(f"kc {kc*nm:.5f} 1/nm, lambda_c {lambda_c/nm:.1f} nm")
print(f"elastic G: formula {gain_formula/1e6:.3f} MPa, "
      f"elements {gain_fem/1e6:.3f} MPa")
print(f"elastic G, 30 nm film, elements {gain_thick/1e6:.3f} MPa")
print(f"surface u_x/a: formula {ux_formula:.5f}, elements {ux_fem:.5f}")
print("A<|h_k|^2> by wavelength: unstressed, stressed, ratio")
for wl in (50, 100, 150, 180, 200):
    k = 2 * np.pi / (wl * nm)
    s0 = spectrum_times_area(k, 0.0) / nm**4
    s1 = spectrum_times_area(k, kc) / nm**4
    print(f"  {wl} nm: {s0:.3f} nm4, {s1:.3f} nm4, {s1/s0:.2f}")
print("patch <|h_k|^2> in 1e-5 nm2: formula, Metropolis")
for i, k in enumerate(k_shell):
    print(f"  {2*np.pi/k/nm:.1f} nm stressed: "
          f"{th_stressed[i]/nm**2*1e5:.3f}, {mc_stressed[i]/nm**2*1e5:.3f}")
    print(f"  {2*np.pi/k/nm:.1f} nm unstressed: "
          f"{th_free[i]/nm**2*1e5:.3f}, {mc_free[i]/nm**2*1e5:.3f}")
print(f"rms |h_k| at 150 nm: unstressed {np.sqrt(th_free[0])/nm:.4f} nm, "
      f"stressed {np.sqrt(th_stressed[0])/nm:.4f} nm")
print(f"band rms height 2-150 nm: unstressed {np.sqrt(band_free)/nm:.4f} nm,"
      f" stressed {np.sqrt(band_stressed)/nm:.4f} nm")
print("scaled mean square at one growth time: time law, Langevin")
for x, a, b in zip(x_modes, time_law, langevin):
    print(f"  k/kc {x:.2f}: {a:.3f}, {b:.3f}")
print(f"fastest unstable k/kc {fastest.x:.4f}, "
      f"wavelength {lambda_c/fastest.x/nm:.1f} nm")
print(f"150 nm ripple: k/kc {x_patch:.3f}, "
      f"relaxation/fastest growth rate {relax_ratio:.2f}")
print(f"rates equal at k/kc {x_window:.4f}, "
      f"wavelength {lambda_c/x_window/nm:.1f} nm")
print(f"cubic constants C11 {c11/GPa:.0f}, C12 {c12/GPa:.0f}, "
      f"C44 {c44/GPa:.0f} GPa")
print(f"cubic lambda_c: [100] {lambda_cubic[0]/nm:.1f} nm, "
      f"[110] {lambda_cubic[1]/nm:.1f} nm")
print(f"substrate 5 % stiffer: elastic gain at 150 nm changes by "
      f"{100*(gain_contrast/gain_fem-1):.2f} %")
print(f"expansion difference {expansion_difference*1e6:.1f} ppm/K: "
      f"misfit +{100*extra_misfit:.3f} %, kc +{100*kc_thermal:.1f} %")
print(f"surface stress {surface_stress:.1f} N/m: normal/tangential "
      f"traction at 150 nm {traction_ratio:.4f}")
print(f"stiffness {stiffness_alt:.1f} J/m2 instead: "
      f"lambda_c {lambda_alt/nm:.1f} nm")
print(f"wetting: energy {wet_energy:.1f} J/m2, range {wet_range/nm:.1f} nm,"
      f" share of restoring term {wetting:.1e}")
print(f"dislocation critical thickness {h_critical/nm:.1f} nm "
      f"(Burgers vector {burgers/nm:.3f} nm)")
print(f"atomic step height {lattice/4/nm:.3f} nm")
print(f"rms slope {slope_limit:.1f} of one harmonic ripple reached at (k-kc)/k = {closeness:.1e}, "
      f"patch side lambda_c")
print("checks complete")
```

It prints:

```
Young modulus 130 GPa, Poisson ratio 0.28
surface energy 1.50 J/m2, misfit 1.0 %
temperature 1000 K, kB T 0.08617 eV
film thickness 8 nm, patch side 150 nm
film stress -1.806 GPa
kc 0.03081 1/nm, lambda_c 203.9 nm
elastic G: formula 11.556 MPa, elements 11.552 MPa
elastic G, 30 nm film, elements 11.549 MPa
surface u_x/a: formula 0.02560, elements 0.02559
A<|h_k|^2> by wavelength: unstressed, stressed, ratio
  50 nm: 0.583 nm4, 0.772 nm4, 1.32
  100 nm: 2.331 nm4, 4.575 nm4, 1.96
  150 nm: 5.246 nm4, 19.844 nm4, 3.78
  180 nm: 7.554 nm4, 64.443 nm4, 8.53
  200 nm: 9.326 nm4, 487.402 nm4, 52.26
patch <|h_k|^2> in 1e-5 nm2: formula, Metropolis
  150.0 nm stressed: 88.197, 87.725
  150.0 nm unstressed: 23.315, 23.513
  106.1 nm stressed: 24.296, 24.431
  106.1 nm unstressed: 11.657, 11.685
  75.0 nm stressed: 9.220, 9.280
  75.0 nm unstressed: 5.829, 5.861
rms |h_k| at 150 nm: unstressed 0.0153 nm, stressed 0.0297 nm
band rms height 2-150 nm: unstressed 0.0795 nm, stressed 0.0909 nm
scaled mean square at one growth time: time law, Langevin
  k/kc 0.75: 34.075, 34.005
  k/kc 1.00: 18.963, 18.968
  k/kc 1.05: 12.692, 12.673
  k/kc 1.30: 2.564, 2.550
fastest unstable k/kc 0.7500, wavelength 271.9 nm
150 nm ripple: k/kc 1.359, relaxation/fastest growth rate 8.56
rates equal at k/kc 1.0830, wavelength 188.3 nm
cubic constants C11 160, C12 60, C44 77 GPa
cubic lambda_c: [100] 242.9 nm, [110] 268.8 nm
substrate 5 % stiffer: elastic gain at 150 nm changes by -1.71 %
expansion difference 0.8 ppm/K: misfit +0.056 %, kc +11.5 %
surface stress 1.0 N/m: normal/tangential traction at 150 nm 0.0232
stiffness 2.0 J/m2 instead: lambda_c 271.9 nm
wetting: energy 0.3 J/m2, range 0.3 nm, share of restoring term 1.3e-08
dislocation critical thickness 9.4 nm (Burgers vector 0.388 nm)
atomic step height 0.137 nm
rms slope 0.1 of one harmonic ripple reached at (k-kc)/k = 4.4e-05, patch side lambda_c
checks complete
```
